# Why a Hafnia Film's Piezoelectric Displacement Does Not Depend on Thickness: a program that tests the result

```python
# Result under test: a laterally clamped piezoelectric film on a rigid base
# changes its thickness by  delta = d_f * V,  independent of its thickness t.
#   d_f  : thickness strain per unit field of the clamped film (m/V)
#   V    : voltage, the integral of the field E over depth (V)
#   d33, d31 : free-crystal longitudinal and transverse coefficients (m/V)
# Also tested: loss in an interface layer, quadratic electrostriction, and
# sinking of an elastic substrate below a long strip electrode.
# SI units inside; engineering units in the printout.
import numpy as np
from numpy.polynomial import laguerre
from scipy.constants import epsilon_0, physical_constants

bohr = physical_constants["Bohr radius"][0]
pm, nm = 1e-12, 1e-9
MV_cm = 1e8                       # V/m in one MV/cm

# Inputs: posed values, rough typical values, illustrative assumptions
voltage = 1.0
d_film = 5.0 * pm
d31 = -1.5 * pm                   # illustrative
thicknesses = np.array([5.0, 10.0, 20.0]) * nm
eps_film, eps_interface = 30.0, 20.0
t_interface = 0.5 * nm            # illustrative
P_s = 0.20                        # C/m^2
Y_film, nu_film = 200e9, 0.30
Y_sub, nu_sub = 160e9, 0.22       # silicon treated as isotropic
E_coercive, E_breakdown = 1.0 * MV_cm, 4.0 * MV_cm
alpha_thermal = 6e-6              # 1/K

# Derived formulas
clamp_shift = 2 * d31 * nu_film / (1 - nu_film)
d33 = d_film - clamp_shift
edge_force = -d31 * voltage * Y_film / (1 - nu_film)
slope_factor = (1 + nu_sub) * (1 - 2 * nu_sub) / Y_sub
sinking = slope_factor * edge_force

# Independent elastic solution: invert the compliance matrix numerically
compliance = (np.eye(3) * (1 + nu_film) - nu_film * np.ones((3, 3))) / Y_film
stiffness = np.linalg.inv(compliance)


def clamped_response(long_coeff, trans_coeff):
    """Thickness strain and in-plane stress per unit field, free top."""
    d = np.array([trans_coeff, trans_coeff, long_coeff])
    strain = stiffness[2] @ d / stiffness[2, 2]
    stress = stiffness @ (np.array([0.0, 0.0, strain]) - d)
    return strain, stress[0]


def solve_stack(h, eps_r, charge, coeff):
    """Field from Gauss's law and the voltage; displacement by summation."""
    n, total = len(h), h.sum()
    A, b = np.zeros((n, n)), np.zeros(n)
    for i in range(n - 1):
        A[i, i], A[i, i + 1] = -eps_r[i], eps_r[i + 1]
        b[i] = charge[i] * h[i] / epsilon_0
    A[-1], b[-1] = h / total, voltage / total
    field = np.linalg.solve(A, b)
    return np.sum(coeff * field * h), field


strain_per_field, stress_per_field = clamped_response(d33, d31)
assert np.isclose(strain_per_field, d_film, rtol=1e-10, atol=0)

# Thickness cancels even with fixed charge and graded permittivity
n = 200
x = (np.arange(n) + 0.5) / n
ones, zeros = np.ones(n), np.zeros(n)
graded_eps = 20 + 20 * x
solved, spreads = [], []
for t in thicknesses:
    h = ones * t / n
    shift, field = solve_stack(h, graded_eps, 2e6 * np.sin(5 * x),
                               strain_per_field * ones)
    solved.append(shift)
    spreads.append(np.ptp(field) / field.mean())
    assert np.isclose(stress_per_field * field.mean() * t, edge_force,
                      rtol=1e-9, atol=0)
solved = np.array(solved)
assert min(spreads) > 0.2         # the field really is nonuniform
assert np.allclose(solved, d_film * voltage, rtol=1e-9, atol=0)

# Limit of the claim: coefficient AND permittivity vary with depth
graded_shift, _ = solve_stack(ones * 10 * nm / n, graded_eps, zeros,
                              d_film * (0.5 + x))
graded_change = graded_shift / (d_film * voltage) - 1
assert abs(graded_change) > 0.01

# An interface layer of fixed thickness breaks the cancellation
dead_shift = d_film * voltage / (
    1 + t_interface * eps_film / (thicknesses * eps_interface))
for t, expected in zip(thicknesses, dead_shift):
    h = np.r_[np.ones(10) * t_interface / 10, ones * t / n]
    eps = np.r_[np.ones(10) * eps_interface, ones * eps_film]
    coeff = np.r_[np.zeros(10), ones * strain_per_field]
    shift, _ = solve_stack(h, eps, np.zeros(n + 10), coeff)
    assert np.isclose(shift, expected, rtol=1e-9, atol=0)

# Quadratic electrostriction at constant susceptibility: split strain into
# odd and even parts in E. In a real ferroelectric the susceptibility falls
# as the field raises the polarization. That gives a term of the same order
# in E, which can reverse the sign of the quadratic displacement.
chi = epsilon_0 * (eps_film - 1)
fields = voltage / thicknesses
quadratic_ratio = chi * fields / (2 * P_s)
quadratic_shift = quadratic_ratio * d_film * voltage
Q = d_film / (2 * chi * P_s)
for E, t, expected in zip(fields, thicknesses, quadratic_shift):
    up = Q * ((P_s + chi * E)**2 - P_s**2)
    down = Q * ((P_s - chi * E)**2 - P_s**2)
    assert np.isclose((up - down) / 2 * t, d_film * voltage, rtol=1e-9, atol=0)
    assert np.isclose((up + down) / 2 * t, expected, rtol=1e-9, atol=0)

# Elastic half-space: minimize energy for unit shear traction sin(x).
# Displacements: along x, U(z) sin(x); into the substrate, W(z) cos(x).
# Moduli are in units of Y_sub.
mu = 1 / (2 * (1 + nu_sub))
lam = nu_sub / ((1 + nu_sub) * (1 - 2 * nu_sub))
M, size, decay = lam + 2 * mu, 12, 0.8
nodes, weights = laguerre.laggauss(40)
weights = weights / (2 * decay)
unit = np.eye(size)
F = laguerre.lagval(nodes, unit)
G = 2 * decay * laguerre.lagval(nodes, laguerre.lagder(unit)) - decay * F
FF, GG, FG = (F * weights) @ F.T, (G * weights) @ G.T, (F * weights) @ G.T
cross = lam * FG - mu * FG.T
K = np.block([[M * FF + mu * GG, cross], [cross.T, M * GG + mu * FF]])
amplitudes = np.linalg.solve(K, np.r_[np.ones(size), np.zeros(size)])
normal_response = amplitudes[size:].sum() / Y_sub
assert np.isclose(normal_response, -slope_factor, rtol=1e-6, atol=0)

# Sum the computed modes for inward forces at the two edges of a strip
period, half_width, edge_width = 1.0, 0.15, 0.005
k = 2 * np.pi * np.arange(1, 401) / period
traction = (-4 * edge_force / period * np.sin(k * half_width)
            * np.exp(-(k * edge_width)**2 / 2))
modes = normal_response * traction / k
profile = [np.sum(modes * np.cos(k * pos)) for pos in (0.0, 0.07, 0.3, 0.5)]
assert np.isclose(profile[0] - profile[3], sinking, rtol=1e-5, atol=0)
assert np.isclose(profile[1] - profile[2], sinking, rtol=1e-5, atol=0)

print("INPUTS")
print(f"voltage: {voltage:.1f} V")
print(f"clamped-film coefficient d_f: {d_film/pm:.1f} pm/V")
print(f"assumed transverse coefficient d31: {d31/pm:.1f} pm/V")
print(f"relative permittivity, film: {eps_film:.0f}")
print(f"relative permittivity, interface layer: {eps_interface:.0f}")
print(f"interface layer thickness: {t_interface/nm:.1f} nm")
print(f"spontaneous polarization: {P_s*100:.0f} uC/cm2")
print(f"film Young modulus: {Y_film/1e9:.0f} GPa")
print(f"film Poisson ratio: {nu_film:.2f}")
print(f"substrate Young modulus: {Y_sub/1e9:.0f} GPa")
print(f"substrate Poisson ratio: {nu_sub:.2f}")
print(f"rough coercive field: {E_coercive/MV_cm:.1f} MV/cm")
print(f"rough breakdown field: {E_breakdown/MV_cm:.1f} MV/cm")
print(f"thermal expansion coefficient: {alpha_thermal*1e6:.1f} ppm/K")
print("MAIN RESULT")
print(f"film displacement d_f V: {d_film*voltage/pm:.3f} pm")
print(f"same displacement: {d_film*voltage/bohr:.4f} bohr")
for i, t in enumerate(thicknesses):
    print(f"FILM {t/nm:.0f} nm")
    print(f"  mean field: {fields[i]/MV_cm:.2f} MV/cm")
    print(f"  mean strain: {100*d_film*fields[i]:.4f} %")
    print(f"  displacement, layered solution: {solved[i]/pm:.3f} pm")
    print(f"  field spread / mean in that test: {spreads[i]:.2f}")
    print(f"  displacement with interface layer: {dead_shift[i]/pm:.2f} pm")
    print(f"  quadratic term if susceptibility were constant: {quadratic_shift[i]/pm:.2f} pm")
    print(f"  thermal expansion if film were unclamped: {alpha_thermal*t/pm:.3f} pm/K")
print("OTHER LIMITS")
print(f"change if d_f and permittivity graded: {100*graded_change:.1f} %")
print(f"free-crystal d33 implied by d_f: {d33/pm:.2f} pm/V")
print(f"clamping shift of coefficient: {clamp_shift/pm:.2f} pm/V")
if_free = clamped_response(d_film, d31)[0] * voltage
print(f"displacement if 5 pm/V were free value: {if_free/pm:.2f} pm")
print(f"film edge force per length: {edge_force:.3f} N/m")
print(f"half-space sinking under strip much wider than t: {sinking/pm:.2f} pm")
print(f"top motion if substrate held flat, t << strip width << substrate thickness: {(d_film*voltage-sinking)/pm:.2f} pm")
print(f"coercive voltage of 10 nm film: {E_coercive*10*nm:.1f} V")
print(f"thickness at breakdown for 1 V: {voltage/E_breakdown/nm:.1f} nm")
print("verified")
```

It prints:

```
INPUTS
voltage: 1.0 V
clamped-film coefficient d_f: 5.0 pm/V
assumed transverse coefficient d31: -1.5 pm/V
relative permittivity, film: 30
relative permittivity, interface layer: 20
interface layer thickness: 0.5 nm
spontaneous polarization: 20 uC/cm2
film Young modulus: 200 GPa
film Poisson ratio: 0.30
substrate Young modulus: 160 GPa
substrate Poisson ratio: 0.22
rough coercive field: 1.0 MV/cm
rough breakdown field: 4.0 MV/cm
thermal expansion coefficient: 6.0 ppm/K
MAIN RESULT
film displacement d_f V: 5.000 pm
same displacement: 0.0945 bohr
FILM 5 nm
  mean field: 2.00 MV/cm
  mean strain: 0.1000 %
  displacement, layered solution: 5.000 pm
  field spread / mean in that test: 0.67
  displacement with interface layer: 4.35 pm
  quadratic term if susceptibility were constant: 0.64 pm
  thermal expansion if film were unclamped: 0.030 pm/K
FILM 10 nm
  mean field: 1.00 MV/cm
  mean strain: 0.0500 %
  displacement, layered solution: 5.000 pm
  field spread / mean in that test: 0.51
  displacement with interface layer: 4.65 pm
  quadratic term if susceptibility were constant: 0.32 pm
  thermal expansion if film were unclamped: 0.060 pm/K
FILM 20 nm
  mean field: 0.50 MV/cm
  mean strain: 0.0250 %
  displacement, layered solution: 5.000 pm
  field spread / mean in that test: 0.96
  displacement with interface layer: 4.82 pm
  quadratic term if susceptibility were constant: 0.16 pm
  thermal expansion if film were unclamped: 0.120 pm/K
OTHER LIMITS
change if d_f and permittivity graded: -5.7 %
free-crystal d33 implied by d_f: 6.29 pm/V
clamping shift of coefficient: -1.29 pm/V
displacement if 5 pm/V were free value: 3.71 pm
film edge force per length: 0.429 N/m
half-space sinking under strip much wider than t: 1.83 pm
top motion if substrate held flat, t << strip width << substrate thickness: 3.17 pm
coercive voltage of 10 nm film: 1.0 V
thickness at breakdown for 1 V: 2.5 nm
verified
```
